# Why annular dark-field intensity does not always scale as Z squared: test program

```python
"""Z exponent of annular dark-field (ADF) scattering with Wentzel screening.

Result under test, Hartree atomic units:
  V(r) = -(Z/r) exp(-mu r),  mu = Z**(1/3)/c
  local exponent   n(q) = 2 - (4/3) mu^2/(q^2 + mu^2)
  annulus q1..q2   n = [n(q1) + n(q2)]/2
Z: atomic number; q = 2 k sin(theta/2): momentum transfer; k: relativistic
wave number; gamma: Lorentz factor; F: form factor of the electron density.
Elastic first-Born scattering by independent atoms is the model; the last
part replaces or extends it to size what the model leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, k0
from pyscf import gto, scf

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
ALPHA = const.fine_structure
C_LIGHT = 1 / ALPHA

beam_kev = 200.0
kinetic = beam_kev * 1e3 / HARTREE_EV
gamma = 1 + kinetic / C_LIGHT**2
k = np.sqrt(2 * kinetic + (kinetic / C_LIGHT)**2)
speed = k / gamma
beta = speed / C_LIGHT

SI, GE = 14, 32
NAMES = {SI: "Si", GE: "Ge"}
detectors = {"medium": (0.030, 0.060), "high": (0.080, 0.200)}
probe_angle = 0.020
ge_fraction = 0.30
film_nm = 10.0
atoms_per_nm3 = 50.0


def transfer(theta):
    return 2 * k * np.sin(theta / 2)


def screening(Z, c=1.0):
    return Z**(1 / 3) / c


def gauss(a, b, panels=4, order=16):
    """Nodes and weights of composite Gauss-Legendre quadrature."""
    x, w = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(a, b, panels + 1)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[:-1] + edges[1:])[:, None] / 2
    return (mid + half * x).ravel(), (half * w).ravel()


# ---- derived formulas
def local_exponent(Z, q):
    mu2 = screening(Z)**2
    return 2 - 4 / 3 * mu2 / (q**2 + mu2)


def annular_exponent(Z, q1, q2):
    return (local_exponent(Z, q1) + local_exponent(Z, q2)) / 2


def annular_sigma(Z, q1, q2, c=1.0):
    mu2 = screening(Z, c)**2
    return (4 * np.pi * gamma**2 * Z**2 / k**2
            * (1 / (q1**2 + mu2) - 1 / (q2**2 + mu2)))


def threshold_angle(Z, n):
    q = screening(Z) * np.sqrt(4 / (3 * (2 - n)) - 1)
    return 2 * np.arcsin(q / (2 * k))


# ---- the same quantities from their definitions
def born_numeric(Z, q, mu):
    """Born amplitude from the radial integral of the potential."""
    integral = quad(lambda r: np.exp(-mu * r), 0, 40 / mu, weight="sin",
                    wvar=q, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return 2 * gamma * Z * integral / q


def log_slope(function, Z, h=1e-3):
    up, down = function(Z * np.exp(h)), function(Z * np.exp(-h))
    return np.log(up / down) / (2 * h)


def sigma_numeric(Z, theta1, theta2):
    """Integral over solid angle; sinh map resolves the forward peak."""
    scale = 0.02
    t, w = gauss(np.arcsinh(theta1 / scale), np.arcsinh(theta2 / scale), 1, 48)
    theta = scale * np.sinh(t)
    f = np.array([born_numeric(Z, q, screening(Z)) for q in transfer(theta)])
    return np.sum(w * scale * np.cosh(t) * 2 * np.pi * np.sin(theta) * f**2)


for Z in (SI, GE):
    mu = screening(Z)
    for q in (0.5, 3.0, 12.0):
        closed = 2 * gamma * Z / (q**2 + mu**2)
        assert abs(born_numeric(Z, q, mu) / closed - 1) < 1e-7
        slope = log_slope(lambda z: born_numeric(z, q, screening(z))**2, Z)
        assert abs(slope - local_exponent(Z, q)) < 1e-5
        # how the screening radius varies with Z sets the deficit
        for s in (0.0, 1 / 3, 0.5):
            slope = log_slope(lambda z: born_numeric(z, q, z**s)**2, Z)
            expected = 2 - 4 * s * Z**(2 * s) / (q**2 + Z**(2 * s))
            assert abs(slope - expected) < 1e-5
    forward = log_slope(
        lambda z: born_numeric(z, 0.01 * mu, screening(z))**2, Z)
    backward = log_slope(
        lambda z: born_numeric(z, 2 * k, screening(z))**2, Z)
    assert abs(forward - 2 / 3) < 1e-3 and abs(backward - 2) < 1e-3
    for theta1, theta2 in list(detectors.values()) + [(0.0, np.pi)]:
        q1, q2 = transfer(theta1), transfer(theta2)
        direct = sigma_numeric(Z, theta1, theta2)
        assert abs(direct / annular_sigma(Z, q1, q2) - 1) < 1e-6
        slope = log_slope(lambda z: sigma_numeric(z, theta1, theta2), Z)
        assert abs(slope - annular_exponent(Z, q1, q2)) < 1e-5
    assert abs(slope - 4 / 3) < 1e-3      # last case collects all angles
    root = brentq(lambda th: log_slope(
        lambda z: born_numeric(z, transfer(th), screening(z))**2, Z) - 1.9,
        0.01, 0.5)
    assert abs(root / threshold_angle(Z, 1.9) - 1) < 1e-3


def pair_exponent(value_si, value_ge):
    return np.log(value_ge / value_si) / np.log(GE / SI)


for theta1, theta2 in detectors.values():
    q1, q2 = transfer(theta1), transfer(theta2)
    mean = quad(lambda y: annular_exponent(np.exp(y), q1, q2),
                np.log(SI), np.log(GE))[0] / np.log(GE / SI)
    pair = pair_exponent(sigma_numeric(SI, theta1, theta2),
                         sigma_numeric(GE, theta1, theta2))
    assert abs(mean - pair) < 1e-6

# ---- electron densities: Wentzel check, then Hartree-Fock free atoms
t, wt = gauss(np.log(1e-5), np.log(30.0), 400, 10)
radius = np.exp(t)
radial_weight = wt * radius * 4 * np.pi * radius**2


def form_factor(density, q):
    q = np.atleast_1d(q)
    return np.sinc(np.outer(q, radius) / np.pi) @ (radial_weight * density)


for Z in (SI, GE):
    mu = screening(Z)
    wentzel_density = Z * mu**2 * np.exp(-mu * radius) / (4 * np.pi * radius)
    for q in (1.0, 5.0, 20.0):
        by_charge = 2 * gamma * (Z - form_factor(wentzel_density, q)[0]) / q**2
        assert abs(by_charge / born_numeric(Z, q, mu) - 1) < 1e-5


def hartree_fock_density(Z, basis):
    """Spherically averaged Hartree-Fock density of the free atom."""
    mol = gto.M(atom=NAMES[Z] + " 0 0 0", basis=basis, spin=2, verbose=0)
    dm = np.asarray(scf.hf.init_guess_by_atom(mol))
    ray = np.array([1.0, 2.0, 3.0]) / np.sqrt(14.0)
    ao = mol.eval_gto("GTOval_sph", radius[:, None] * ray)
    return np.sum((ao @ dm) * ao, axis=1)


BASES = ("def2-tzvp", "def2-qzvp")
hf_density = {(Z, b): hartree_fock_density(Z, b)
              for Z in (SI, GE) for b in BASES}
for (Z, b), density in hf_density.items():
    assert abs(np.sum(radial_weight * density) - Z) < 1e-3


# ---- differential cross sections of the model and of its extensions
def ds_wentzel(Z, q):
    return (2 * gamma * Z / (q**2 + screening(Z)**2))**2


def ds_hf(Z, q, basis=BASES[1]):
    return (2 * gamma * (Z - form_factor(hf_density[Z, basis], q)) / q**2)**2


def ds_with_inelastic(Z, q):
    screened = screening(Z)**2 / (q**2 + screening(Z)**2)
    return ds_wentzel(Z, q) + 4 * gamma**2 * Z / q**4 * (1 - screened**2)


def ds_spin(Z, q):
    s = q / (2 * k)
    return ds_wentzel(Z, q) * (1 - beta**2 * s**2
                               + np.pi * Z * ALPHA * beta * s * (1 - s))


def impact_grid(Z):
    s, ws = gauss(0, 1, 150, 16)
    length = 20 / screening(Z)
    return length * s**3, 3 * length * s**2 * ws


def eikonal_transform(Z, q):
    """Transform of exp(i phase)-1; its first-order part is done exactly."""
    b, wb = impact_grid(Z)
    phase = 2 * Z / speed * k0(screening(Z) * b)
    higher = np.exp(1j * phase) - 1 - 1j * phase
    return (2j * Z / speed / (q**2 + screening(Z)**2)
            + j0(np.outer(q, b)) @ (wb * b * higher))


def ds_eikonal(Z, q):
    return k**2 * np.abs(eikonal_transform(Z, q))**2


for Z in (SI, GE):
    mu = screening(Z)
    b, wb = impact_grid(Z)
    q_test = np.array([1.0, 5.0, 20.0])
    hankel = j0(np.outer(q_test, b)) @ (wb * b * k0(mu * b))
    assert np.max(np.abs(hankel * (q_test**2 + mu**2) - 1)) < 1e-5
    # scattered flux in angle must equal scattered flux in impact parameter
    y, wy = gauss(0, np.arcsinh(60.0), 8, 16)
    q = mu * np.sinh(y)
    in_angle = np.sum(wy * mu * np.cosh(y) * q
                      * np.abs(eikonal_transform(Z, q))**2)
    in_angle += 2 * (Z / speed)**2 / (q.max()**2 + mu**2)
    phase = 2 * Z / speed * k0(mu * b)
    in_space = np.sum(wb * b * 2 * (1 - np.cos(phase)))
    assert abs(in_angle / in_space - 1) < 1e-3


def collect(ds, Z, q1, q2):
    q, w = gauss(q1, q2)
    return 2 * np.pi / k**2 * np.sum(w * q * ds(Z, q))


def collect_cone(Z, q1, q2, semi_angle):
    """Signal summed over probe positions: average over incident directions."""
    p, wp = gauss(q1, q2, 4, 12)
    K, wK = gauss(0, k * semi_angle, 1, 12)
    phi = (np.arange(48) + 0.5) * np.pi / 48
    P, KK, PH = np.meshgrid(p, K, phi, indexing="ij")
    q = np.sqrt(P**2 + KK**2 - 2 * P * KK * np.cos(PH))
    over_phi = ds_wentzel(Z, q).mean(axis=2)
    over_cone = over_phi @ (wK * K) / np.sum(wK * K)
    return 2 * np.pi / k**2 * np.sum(wp * p * over_cone)


def ds_neighbours(Z, q):
    """Four neighbours at 0.235 nm with 0.008 nm spread (rough values)."""
    distance, spread = 0.235 / BOHR_NM, 0.008 / BOHR_NM
    pair_term = 4 * np.sinc(q * distance / np.pi) * np.exp(-(q * spread)**2 / 2)
    return ds_wentzel(Z, q) * (1 + pair_term)


narrow = collect_cone(SI, 4.0, 8.0, 1e-6)
assert abs(narrow / annular_sigma(SI, 4.0, 8.0) - 1) < 1e-6

# ---- printed results
print(f"beam {beam_kev:.0f} kV: k = {k:.2f} 1/bohr, gamma = {gamma:.4f}, "
      f"v/c = {beta:.4f}")
print(f"wavelength = {2 * np.pi / k * BOHR_NM * 1e3:.4f} pm")
for Z in (SI, GE):
    print(f"{NAMES[Z]}: Z = {Z}, mu = {screening(Z):.4f} 1/bohr, "
          f"Z/(v) = {Z / speed:.4f}, angle for local n=1.9: "
          f"{threshold_angle(Z, 1.9) * 1e3:.1f} mrad")
print(f"Z^2 ratio Ge/Si = {(GE / SI)**2:.4f}")
print("Si-to-Ge exponent at one angle: Wentzel, Hartree-Fock")
for mrad in (20, 50, 100, 200, 400, 1000):
    q = np.array([transfer(mrad * 1e-3)])
    wentzel = pair_exponent(ds_wentzel(SI, q), ds_wentzel(GE, q))[0]
    hf = pair_exponent(ds_hf(SI, q), ds_hf(GE, q))[0]
    print(f"  {mrad:4d} mrad: {wentzel:.4f}, {hf:.4f}")
assert abs(hf - 2) < 0.03                 # in first Born, Hartree-Fock also tends to two

for name, (theta1, theta2) in detectors.items():
    q1, q2 = transfer(theta1), transfer(theta2)
    print(f"{name}-angle detector {theta1 * 1e3:.0f}-{theta2 * 1e3:.0f} mrad: "
          f"q = {q1:.3f} to {q2:.3f} 1/bohr")
    for Z in (SI, GE):
        area = annular_sigma(Z, q1, q2) * (BOHR_NM * 1e3)**2
        print(f"  {NAMES[Z]}: sigma = {area:.3f} pm^2, n(inner) = "
              f"{local_exponent(Z, q1):.4f}, n(outer) = "
              f"{local_exponent(Z, q2):.4f}, n(annulus) = "
              f"{annular_exponent(Z, q1, q2):.4f}")
    base = pair_exponent(annular_sigma(SI, q1, q2), annular_sigma(GE, q1, q2))
    print(f"  Si-to-Ge exponent, Wentzel model: {base:.4f}")
    other = pair_exponent(annular_sigma(SI, q1, q2, 0.885),
                          annular_sigma(GE, q1, q2, 0.885))
    print(f"    with radius factor c = 0.885: {other:.4f}")
    for label, ds in (("Hartree-Fock density", ds_hf),
                      ("eikonal instead of Born", ds_eikonal),
                      ("inelastic added (Lenz)", ds_with_inelastic),
                      ("spin/Coulomb correction", ds_spin)):
        value = pair_exponent(collect(ds, SI, q1, q2), collect(ds, GE, q1, q2))
        print(f"    with {label}: {value:.4f}")
    cone = pair_exponent(collect_cone(SI, q1, q2, probe_angle),
                         collect_cone(GE, q1, q2, probe_angle))
    print(f"    with {probe_angle * 1e3:.0f} mrad probe cone: {cone:.4f}")
    by_basis = [pair_exponent(
        collect(lambda Z, q: ds_hf(Z, q, b), SI, q1, q2),
        collect(lambda Z, q: ds_hf(Z, q, b), GE, q1, q2)) for b in BASES]
    shift = by_basis[1] - by_basis[0]
    assert abs(shift) < 0.01
    print(f"    Hartree-Fock basis shift (TZVP to QZVP): {shift:+.5f}")
    change = collect(ds_neighbours, SI, q1, q2) / annular_sigma(SI, q1, q2) - 1
    print(f"    Si signal change, first neighbours: {100 * change:+.2f} %")
    for label, exponent in (("Wentzel", base), ("Hartree-Fock", by_basis[1])):
        ratio = (GE / SI)**exponent
        signal = 1 + ge_fraction * (ratio - 1)
        apparent = (signal - 1) / ((GE / SI)**2 - 1)
        print(f"  {label}: Ge/Si ratio {ratio:.3f}, alloy/Si signal "
              f"{signal:.3f}, Ge read with Z^2: {100 * apparent:.1f} % "
              f"(true {100 * ge_fraction:.0f} %)")

for Z in (SI, GE):
    total = annular_sigma(Z, 0.0, 2 * k) * BOHR_NM**2
    path = 1 / (atoms_per_nm3 * total)
    print(f"{NAMES[Z]} at {atoms_per_nm3:.0f} atoms/nm^3: elastic mean free "
          f"path {path:.0f} nm, {film_nm:.0f} nm film / path = "
          f"{film_nm / path:.3f}")

print("ALL CHECKS PASSED")
```

Printed output:

```
beam 200 kV: k = 132.58 1/bohr, gamma = 1.3914, v/c = 0.6953
wavelength = 2.5079 pm
Si: Z = 14, mu = 2.4101 1/bohr, Z/(v) = 0.1469, angle for local n=1.9: 63.9 mrad
Ge: Z = 32, mu = 3.1748 1/bohr, Z/(v) = 0.3358, angle for local n=1.9: 84.1 mrad
Z^2 ratio Ge/Si = 5.2245
Si-to-Ge exponent at one angle: Wentzel, Hartree-Fock
    20 mrad: 1.3053, 1.5601
    50 mrad: 1.8007, 1.8244
   100 mrad: 1.9437, 1.8718
   200 mrad: 1.9854, 1.9809
   400 mrad: 1.9963, 1.9615
  1000 mrad: 1.9994, 1.9941
medium-angle detector 30-60 mrad: q = 3.977 to 7.953 1/bohr
  Si: sigma = 24.128 pm^2, n(inner) = 1.6419, n(outer) = 1.8879, n(annulus) = 1.7649
  Ge: sigma = 99.140 pm^2, n(inner) = 1.4811, n(outer) = 1.8167, n(annulus) = 1.6489
  Si-to-Ge exponent, Wentzel model: 1.7094
    with radius factor c = 0.885: 1.6551
    with Hartree-Fock density: 1.8245
    with eikonal instead of Born: 1.6208
    with inelastic added (Lenz): 1.6552
    with spin/Coulomb correction: 1.7165
    with 20 mrad probe cone: 1.5860
    Hartree-Fock basis shift (TZVP to QZVP): +0.00001
    Si signal change, first neighbours: +0.55 %
  Wentzel: Ge/Si ratio 4.109, alloy/Si signal 1.933, Ge read with Z^2: 22.1 % (true 30 %)
  Hartree-Fock: Ge/Si ratio 4.519, alloy/Si signal 2.056, Ge read with Z^2: 25.0 % (true 30 %)
high-angle detector 80-200 mrad: q = 10.603 to 26.471 1/bohr
  Si: sigma = 5.350 pm^2, n(inner) = 1.9345, n(outer) = 1.9890, n(annulus) = 1.9618
  Ge: sigma = 26.814 pm^2, n(inner) = 1.8903, n(outer) = 1.9811, n(annulus) = 1.9357
  Si-to-Ge exponent, Wentzel model: 1.9498
    with radius factor c = 0.885: 1.9369
    with Hartree-Fock density: 1.8981
    with eikonal instead of Born: 1.8905
    with inelastic added (Lenz): 1.9025
    with spin/Coulomb correction: 1.9683
    with 20 mrad probe cone: 1.9442
    Hartree-Fock basis shift (TZVP to QZVP): +0.00001
    Si signal change, first neighbours: -0.11 %
  Wentzel: Ge/Si ratio 5.012, alloy/Si signal 2.204, Ge read with Z^2: 28.5 % (true 30 %)
  Hartree-Fock: Ge/Si ratio 4.803, alloy/Si signal 2.141, Ge read with Z^2: 27.0 % (true 30 %)
Si at 50 atoms/nm^3: elastic mean free path 153 nm, 10 nm film / path = 0.065
Ge at 50 atoms/nm^3: elastic mean free path 51 nm, 10 nm film / path = 0.197
ALL CHECKS PASSED
```
